\section*{Tetragonal distortion of a coherent (001) cubic layer}

A cubic film with unstrained lattice constant $a_f$ lies on the (001) face of a cubic substrate with lattice constant $a_s$. The cube axes of the two crystals are parallel. We take $x$, $y$, $z$ along [100], [010], [001], with $z$ pointing away from the substrate. The coordinates label the points of the unstrained film, which fills $0\le z\le h$, and the point $\mathbf r$ is displaced to $\mathbf r+\mathbf u$. The strain is
\begin{equation}
e_{ij}=\frac12\left(\frac{\partial u_i}{\partial x_j}+\frac{\partial u_j}{\partial x_i}\right),
\label{eq:strain}
\end{equation}
so shear strains are tensor components, half the engineering shears. Strain and stress $\sigma_{ij}$ are positive in tension.

We work from five premises.
\begin{itemize}
\item[P1.] The substrate is rigid and flat.
\item[P2.] The film is coherent: it has no dislocations, and each of its lattice points at the interface sits on the corresponding lattice point of the substrate.
\item[P3.] The film is laterally infinite and uniform: the displacement of a point relative to the interface point beneath it depends on $z$ alone.
\item[P4.] The film is a homogeneous, stable, linearly elastic continuum, with $|a_s-a_f|\ll a_f$. Its energy is the bulk elastic energy, and all lattice and elastic constants refer to one temperature.
\item[P5.] The film is at rest, no body force acts on it, and its top surface is free of traction.
\end{itemize}

\subsection*{Problem 1. What the substrate fixes}

Find the strain components that are fixed by P1--P3, and identify those left free.

\paragraph{Solution.}
For integers $m$ and $n$, coherence carries the interface lattice point $(ma_f,na_f,0)$ to $(ma_s,na_s,0)$. Its displacement is $(a_s-a_f)(m,n,0)$. As a function of the coordinates this is $\mathbf u(x,y,0)=e_\parallel\,(x,y,0)$, where
\begin{equation}
e_\parallel=\frac{a_s-a_f}{a_f}.
\label{eq:epar}
\end{equation}
A film with $a_f>a_s$ has $e_\parallel<0$ and is compressed in the plane.

By P3 the displacement at height $z$ differs from that at the interface by a vector $\mathbf U(z)$, with $\mathbf U(0)=0$:
\begin{equation}
\mathbf u=\bigl(e_\parallel x+U_x(z),\; e_\parallel y+U_y(z),\; U_z(z)\bigr).
\label{eq:u}
\end{equation}
Inserting this in Eq.~\eqref{eq:strain}, with a prime for $d/dz$, gives
\begin{equation}
\begin{aligned}
&e_{xx}=e_{yy}=e_\parallel, \qquad e_{xy}=0,\\
&e_{xz}=\tfrac12U_x', \qquad e_{yz}=\tfrac12U_y', \qquad e_{zz}=U_z'.
\end{aligned}
\label{eq:components}
\end{equation}
The three in-plane components are fixed at every height. The three components with an index $z$ are still unknown functions of $z$.

\subsection*{Problem 2. Stress and stability in a cubic crystal}

Referred to its cube axes, a linearly elastic cubic crystal has the energy density
\begin{equation}
\begin{aligned}
w={}&\tfrac12C_{11}\left(e_{xx}^2+e_{yy}^2+e_{zz}^2\right)
+C_{12}\left(e_{xx}e_{yy}+e_{yy}e_{zz}+e_{zz}e_{xx}\right)\\
&+2C_{44}\left(e_{xy}^2+e_{yz}^2+e_{xz}^2\right),
\end{aligned}
\label{eq:w}
\end{equation}
where $C_{11}$, $C_{12}$ and $C_{44}$ are the elastic constants in Voigt notation, here those of the film. Find the stresses. Find also the conditions for stability, meaning that $w>0$ for every nonzero strain.

\paragraph{Solution.}
The stress is defined by $dw=\sum_{ij}\sigma_{ij}\,de_{ij}$. A diagonal component occurs once in this sum, so $\sigma_{zz}=\partial w/\partial e_{zz}$. A shear component occurs twice, as $e_{xz}$ and as $e_{zx}$, so $\sigma_{xz}=\tfrac12\,\partial w/\partial e_{xz}$. Hence
\begin{equation}
\sigma_{zz}=C_{11}e_{zz}+C_{12}\left(e_{xx}+e_{yy}\right),
\qquad
\sigma_{xz}=2C_{44}e_{xz},
\label{eq:hooke}
\end{equation}
and the other components follow by permuting $x$, $y$, $z$.

To test stability, we regroup Eq.~\eqref{eq:w} as a sum of squares:
\begin{equation}
\begin{aligned}
w={}&\tfrac16\left(C_{11}+2C_{12}\right)\left(e_{xx}+e_{yy}+e_{zz}\right)^2\\
&+\tfrac16\left(C_{11}-C_{12}\right)\left[(e_{xx}-e_{yy})^2+(e_{yy}-e_{zz})^2+(e_{zz}-e_{xx})^2\right]\\
&+2C_{44}\left(e_{xy}^2+e_{yz}^2+e_{xz}^2\right).
\end{aligned}
\end{equation}
A uniform dilation, a traceless diagonal strain and a pure shear each select one of the three terms, so each coefficient has to be positive. Conversely, the squares cannot all vanish unless the strain is zero. The necessary and sufficient conditions are therefore
\begin{equation}
C_{11}+2C_{12}>0,\qquad C_{11}-C_{12}>0,\qquad C_{44}>0.
\label{eq:stable}
\end{equation}
Adding twice the second to the first shows that $C_{11}>0$.

\subsection*{Problem 3. What the free surface fixes}

Show that $\sigma_{xz}$, $\sigma_{yz}$ and $\sigma_{zz}$ vanish throughout the film.

\paragraph{Solution.}
A body at rest without body forces obeys $\sum_j\partial\sigma_{ij}/\partial x_j=0$. By Eqs.~\eqref{eq:components} and \eqref{eq:hooke} the stress does not depend on $x$ or $y$, so this condition reduces to
\begin{equation}
\frac{d\sigma_{iz}}{dz}=0,\qquad i=x,y,z.
\end{equation}
Each $\sigma_{iz}$ is thus constant through the thickness. The top surface has its normal along $z$, so the traction on it has the components $\sigma_{iz}(h)$, which are zero by P5. The three constants are then zero:
\begin{equation}
\sigma_{xz}=\sigma_{yz}=\sigma_{zz}=0\qquad\text{for } 0\le z\le h.
\label{eq:free}
\end{equation}
These are three equations for the three strain components left free in Problem 1.

\subsection*{Problem 4. Normal strain and normal lattice constant}

Solve for the remaining strains, and find the edges of the strained unit cell.

\paragraph{Solution.}
Since $C_{44}>0$, the two shear conditions in Eq.~\eqref{eq:free} give $e_{xz}=e_{yz}=0$. Writing $e_\perp$ for the equilibrium value of $e_{zz}$, the third condition reads
\begin{equation}
C_{11}e_\perp+2C_{12}e_\parallel=0,
\end{equation}
where the factor 2 counts the two equally strained in-plane directions. The normal strain is therefore
\begin{equation}
\boxed{\,e_\perp=-2\,\frac{C_{12}}{C_{11}}\,e_\parallel\,}
\label{eq:eperp}
\end{equation}
at every height. We abbreviate its coefficient as
\begin{equation}
D=\frac{2C_{12}}{C_{11}},\qquad e_\perp=-De_\parallel .
\label{eq:D}
\end{equation}

Integrating Eq.~\eqref{eq:components} from $\mathbf U(0)=0$ gives $U_x=U_y=0$ and $U_z=e_\perp z$. Equation~\eqref{eq:u} becomes $\mathbf u=(e_\parallel x,e_\parallel y,e_\perp z)$, which stretches each cube edge without turning it. The two in-plane edges have the length $a_f(1+e_\parallel)=a_s$. The normal edge has the length $a_\perp=a_f(1+e_\perp)$, and with Eq.~\eqref{eq:epar} this is
\begin{equation}
\boxed{\,a_\perp=a_f\left[1-2\,\frac{C_{12}}{C_{11}}\,\frac{a_s-a_f}{a_f}\right]\,}
\label{eq:aperp}
\end{equation}
or, equivalently, $a_\perp=a_f+D(a_f-a_s)$. Equations~\eqref{eq:eperp} and \eqref{eq:aperp} hold for the (001) orientation under P1--P5. Neither contains the thickness $h$ or the shear constant $C_{44}$.

\subsection*{Problem 5. Shape and volume of the cell}

Find the range of $D$ that stability allows. Use it to determine the signs of the tetragonal distortion $e_T=e_\perp-e_\parallel$ and of the volume change.

\paragraph{Solution.}
Dividing the first two conditions of Eq.~\eqref{eq:stable} by $C_{11}$ gives $-\tfrac12<C_{12}/C_{11}<1$, so
\begin{equation}
-1<D<2.
\label{eq:range}
\end{equation}
From Eqs.~\eqref{eq:epar} and \eqref{eq:aperp},
\begin{equation}
a_\perp-a_s=(1+D)(a_f-a_s),
\qquad
e_T=\frac{a_\perp-a_s}{a_f}=-(1+D)\,e_\parallel .
\label{eq:tetra}
\end{equation}
Because $1+D>0$, any nonzero misfit makes the normal edge differ from the two in-plane edges, and the cell is tetragonal. A compressed film has a cell that is taller than it is wide, and a stretched film has one that is wider than it is tall.

The relative volume change is $(1+e_\parallel)^2(1+e_\perp)-1$. To first order in the strain,
\begin{equation}
\frac{\Delta V}{V}=2e_\parallel+e_\perp=(2-D)\,e_\parallel .
\label{eq:volume}
\end{equation}
Because $2-D>0$, the volume change has the sign of $e_\parallel$. Conserving the volume would require $D=2$, which Eq.~\eqref{eq:range} excludes.

\subsection*{Problem 6. Stress and stored energy}

Find the in-plane stress. Show that the state of Problem 4 has the lowest energy among the strains allowed by Eq.~\eqref{eq:components}, and find that energy per unit area.

\paragraph{Solution.}
Hooke's law, Eq.~\eqref{eq:hooke}, gives $\sigma_{xx}=\sigma_{yy}=(C_{11}+C_{12})e_\parallel+C_{12}e_\perp$. Calling this stress $\sigma_\parallel$ and inserting Eq.~\eqref{eq:eperp}, we obtain
\begin{equation}
\sigma_\parallel=Me_\parallel,\qquad
M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}
=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}}.
\label{eq:M}
\end{equation}
The biaxial modulus $M$ is positive by Eq.~\eqref{eq:stable}.

Now put the fixed components of Eq.~\eqref{eq:components} into Eq.~\eqref{eq:w}, leave the others free, and complete the square in $e_{zz}$:
\begin{equation}
\begin{aligned}
w&=(C_{11}+C_{12})e_\parallel^2+2C_{12}e_\parallel e_{zz}+\tfrac12C_{11}e_{zz}^2+2C_{44}\left(e_{xz}^2+e_{yz}^2\right)\\
&=Me_\parallel^2+\tfrac12C_{11}\left(e_{zz}+De_\parallel\right)^2+2C_{44}\left(e_{xz}^2+e_{yz}^2\right).
\end{aligned}
\end{equation}
The last two terms are non-negative, and they vanish when $e_{zz}=-De_\parallel$ and $e_{xz}=e_{yz}=0$. The traction-free state is thus the energy minimum at each height. Integrating over the thickness gives the energy per unit area of the unstrained film,
\begin{equation}
E_A=Me_\parallel^2\,h,
\label{eq:EA}
\end{equation}
which grows in proportion to $h$ while the film stays coherent.

A film held at $e_{zz}=0$ without shear would store $(C_{11}+C_{12})e_\parallel^2$ per unit volume. The normal strain releases the fraction
\begin{equation}
\eta=1-\frac{M}{C_{11}+C_{12}}=\frac{2C_{12}^2}{C_{11}(C_{11}+C_{12})}
\label{eq:eta}
\end{equation}
of that energy.

\subsection*{Problem 7. The distortion in diffraction}

X-rays of wavelength $\lambda$ are diffracted in the symmetric 004 reflection. Take Bragg's law without refraction, with angles measured from the (001) planes and with $2\lambda$ smaller than both $a_s$ and $a_\perp$. Find the separation $\Delta\theta=\theta_f-\theta_s$ of the Bragg angles of film and substrate. Then recover $a_f$ from a given separation.

\paragraph{Solution.}
The 004 spacing $d$ is a quarter of the normal lattice constant, which is $a_\perp$ in the film and $a_s$ in the rigid substrate. Bragg's law, $2d\sin\theta=\lambda$, gives
\begin{equation}
\sin\theta_s=\frac{2\lambda}{a_s},\qquad \sin\theta_f=\frac{2\lambda}{a_\perp}.
\label{eq:bragg}
\end{equation}
At fixed wavelength, a small change $\delta a$ of the normal lattice constant $a$ shifts the angle by $\delta\theta=-\tan\theta\,\delta a/a$. With $\delta a=a_\perp-a_s$ from Eq.~\eqref{eq:tetra}, the separation in radians is, to first order in the misfit,
\begin{equation}
\Delta\theta=-(1+D)\,\frac{a_f-a_s}{a_s}\,\tan\theta_s .
\label{eq:split}
\end{equation}
A compressed film therefore has the smaller Bragg angle.

For the inverse problem, we divide the two relations in Eq.~\eqref{eq:bragg} and solve Eq.~\eqref{eq:aperp} for $a_f$:
\begin{equation}
a_\perp=a_s\,\frac{\sin\theta_s}{\sin(\theta_s+\Delta\theta)},
\qquad
a_f=\frac{a_\perp+Da_s}{1+D}.
\label{eq:invert}
\end{equation}
Taking $a_\perp$ for the unstrained lattice constant would multiply the inferred difference $a_f-a_s$ by $1+D$.

\subsection*{Problem 8. Elastic response of an AlAs(001) layer}

AlAs has the cubic zinc-blende structure. Its compiled elastic constants are $C_{11}=119.9$~GPa, $C_{12}=57.5$~GPa and $C_{44}=56.6$~GPa (Krieger 1995, temperature not stated). Check stability, and evaluate the coefficients of Problems 4--6.

\paragraph{Solution.}
The combinations $C_{11}+2C_{12}=234.9$~GPa and $C_{11}-C_{12}=62.4$~GPa are positive, as is $C_{44}$, so Eq.~\eqref{eq:stable} is satisfied. Equations~\eqref{eq:D}, \eqref{eq:tetra} and \eqref{eq:volume} give
\begin{equation}
e_\perp=-0.959\,e_\parallel,\qquad
e_T=-1.96\,e_\parallel,\qquad
\frac{\Delta V}{V}=1.04\,e_\parallel .
\end{equation}
The normal strain is opposite in sign to the in-plane strain and smaller in magnitude. The biaxial modulus from Eq.~\eqref{eq:M} is $M=122$~GPa. By Eq.~\eqref{eq:eta}, the normal strain releases $31.1$\,\% of the energy that the layer would store at $e_{zz}=0$. None of these coefficients depends on the lattice constants.

\subsection*{Problem 9. AlAs on GaAs(001)}

Model a coherent AlAs layer on zinc-blende GaAs(001) with the elastic constants of Problem 8 and the assumed, round lattice constants $a_s=0.565$~nm and $a_f=0.566$~nm. The results below rest on assumed values and belong to this model. The thickness is $h=50$~nm and the X-ray wavelength is $\lambda=0.154$~nm.
\begin{itemize}
\item[(a)] Find the strains, the normal lattice constant, the stress and the stored energy.
\item[(b)] Find the separation of the 004 Bragg angles.
\item[(c)] Keep $a_s$, treat $a_f$ as unknown, and find it from a made-up reading of $\Delta\theta=-0.1^\circ$.
\end{itemize}

\paragraph{Solution.}
(a) Equations~\eqref{eq:epar}, \eqref{eq:eperp} and \eqref{eq:aperp} give
\begin{equation}
e_\parallel=-0.177\,\%,\qquad
e_\perp=0.169\,\%,\qquad
a_\perp=0.56696\ \mathrm{nm}.
\end{equation}
The layer is compressed in the plane and expanded along the normal. Its normal edge exceeds $a_f$ by $0.959$~pm and $a_s$ by $1.96$~pm. The tetragonal distortion is $e_T=0.346$\,\%, and the volume changes by $-0.184$\,\%. Equations~\eqref{eq:M} and \eqref{eq:EA} give
\begin{equation}
\sigma_\parallel=-216\ \mathrm{MPa},\qquad
E_A=19.1\ \mathrm{mJ/m^2}.
\end{equation}

(b) From Eq.~\eqref{eq:bragg}, $\theta_s=33.034^\circ$ and $\theta_f=32.905^\circ$, with a separation of $\Delta\theta=-0.1286^\circ$. The first-order formula, Eq.~\eqref{eq:split}, gives $-0.1292^\circ$, which agrees to within 1\,\%.

(c) Equation~\eqref{eq:invert} turns the reading into
\begin{equation}
a_\perp=0.56652\ \mathrm{nm},\qquad
a_f=0.56578\ \mathrm{nm}.
\end{equation}
The normal lattice constant exceeds that of the substrate by $0.269$\,\%, while the unstrained lattice constant exceeds it by $0.137$\,\%. The ratio of these differences is $1+2C_{12}/C_{11}=1.96$: the tetragonal distortion of the coherent AlAs layer nearly doubles the lattice-constant difference along [001].